**Spectral limits of a central-force silica network**

For corner-sharing SiO4 tetrahedra with Si-O springs alone, the limits are ω1² = (α/m)(1+cos θ), ω2² = (α/m)(1−cos θ), ω3² = ω1² + 4α/(3M) and ω4² = ω2² + 4α/(3M). Here α is the bond force constant, θ the Si-O-Si angle, m the oxygen mass and M the silicon mass. The program asserts that full Cartesian spectra of a tilted cristobalite crystal agree with the band formula at five angles, two sets of masses and random wavevectors. It also asserts the number of zero modes, the shapes of the limiting modes, the closing of the crystal's gap at the crossing angle, and the agreement of the force constants with finite differences of the bond energy. A disordered network with odd rings, specified by its bond directions, is asserted to reach ω1, ω3 and ω4 but not ω2. For α = 30 eV/Å² and θ = 145°, the output gives 0.038, 0.119, 0.086 and 0.142 eV for ω1 to ω4. It also sizes the effects of angle bending, a spread of angles, the field of polar modes and thermal motion at 300 K, using rough parameters.

## Program and output

```python
"""
Result under test: vibrations of corner-sharing SiO4 tetrahedra with central Si-O forces.
  w1^2 = (alpha/m)(1+cos t)          w2^2 = (alpha/m)(1-cos t)
  w3^2 = w1^2 + 4 alpha/(3 M)        w4^2 = w2^2 + 4 alpha/(3 M)
alpha: bond force constant (eV/A^2), t: Si-O-Si angle, m: O mass, M: Si mass (amu).
All non-zero modes lie in [w1, min(w2,w3)] or [max(w2,w3), w4].
x denotes an eigenvalue of the Si-Si adjacency matrix divided by 4.
Squared frequencies are in eV/(A^2 amu); HBAR turns their square roots into eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import least_squares
from scipy.spatial.transform import Rotation

HBAR = sc.hbar * np.sqrt(sc.e / (1e-20 * sc.atomic_mass)) / sc.e
TO_CM = sc.e / (sc.h * sc.c * 100)
ALPHA, THETA, BOND = 30.0, np.radians(145.0), 1.61
M_O, M_SI = 16.00, 28.09
rng = np.random.default_rng(7)


def energy_of(square):
    return HBAR * np.sqrt(np.maximum(square, 0))


def limits(theta, m=M_O, M=M_SI, alpha=ALPHA):
    c = np.cos(theta)
    low, high, extra = alpha*(1+c)/m, alpha*(1-c)/m, 4*alpha/(3*M)
    return np.array([low, high, low + extra, high + extra])


def predicted_spectrum(x, theta, m=M_O, M=M_SI):
    a, b, c = 1/m, 4/(3*M), np.cos(theta)
    root = np.sqrt(np.maximum(b*b/4 + a*a*c*c - a*b*c*x, 0))
    n = len(x)
    sharp = np.repeat([a*(1+c)+b, a*(1-c)+b], n)
    return ALPHA*np.sort(np.concatenate(
        [np.zeros(5*n), a+b/2-root, a+b/2+root, sharp]))


def crystal(theta):
    """Tilted cristobalite: regular tetrahedra, one common Si-O-Si angle."""
    phi = 0.5*np.arccos(-(1 + 3*np.cos(theta))/2)
    cell = np.array([4*np.sqrt(2/3)*BOND*np.cos(phi)]*2 + [8*BOND/np.sqrt(3)])
    p = np.tan(phi)/4
    half = np.array([.5, .5, .5])
    si = np.array([[0, 0, 0], [0, .5, .25]])
    ox = np.array([[p, .25, .125], [-p, .75, .125],
                   [.75, p, .875], [.25, -p, .875]])
    si, ox = np.vstack([si, si+half]) % 1, np.vstack([ox, ox+half]) % 1
    rows = []
    for i in range(4):
        for j in range(8):
            for s in np.ndindex(3, 3, 3):
                shift = np.array(s) - 1
                r = (ox[j] + shift - si[i])*cell
                if abs(np.linalg.norm(r) - BOND) < 1e-6:
                    rows.append((i, j, shift, r/BOND))
    bonds = tuple(np.array(q) for q in zip(*rows))
    assert np.all(np.bincount(bonds[0], minlength=4) == 4)
    assert np.all(np.bincount(bonds[1], minlength=8) == 2)
    return bonds, cell


def stretch_matrix(bonds, k=np.zeros(3)):
    """Bond stretches as a linear map of Cartesian displacements (Si first)."""
    si, ox, shift, unit = bonds
    n = si.max() + 1
    B = np.zeros((len(si), 9*n), complex)
    for b in range(len(si)):
        B[b, 3*si[b]:3*si[b]+3] = -unit[b]
        j = 3*(n + ox[b])
        B[b, j:j+3] = unit[b]*np.exp(1j*k @ shift[b])
    return B


def masses(n, m=M_O, M=M_SI):
    return np.concatenate([np.full(3*n, M), np.full(6*n, m)])


def dynamical(bonds, k=np.zeros(3), m=M_O, M=M_SI):
    W = stretch_matrix(bonds, k)/np.sqrt(masses(bonds[0].max()+1, m, M))
    return ALPHA*W.conj().T @ W


def adjacency_x(bonds, k=np.zeros(3)):
    si, ox, shift, _ = bonds
    n = si.max() + 1
    A = np.zeros((n, n), complex)
    for o in range(2*n):
        p, q = np.flatnonzero(ox == o)
        phase = np.exp(1j*k @ (shift[p] - shift[q]))
        A[si[p], si[q]] += phase
        A[si[q], si[p]] += phase.conjugate()
    return np.linalg.eigvalsh(A)/4


# Crystal spectra: Cartesian diagonalization against the band formula
theta_cross = np.arccos(-2*M_O/(3*M_SI))
worst = 0.0
for angle in (np.radians(110), theta_cross, np.radians(125), THETA, np.radians(165)):
    net, _ = crystal(angle)
    for m, M in ((M_O, M_SI), (30.0, 20.0)):
        for k in rng.uniform(-np.pi, np.pi, (6, 3)):
            full = np.linalg.eigvalsh(dynamical(net, k, m, M))
            formula = predicted_spectrum(adjacency_x(net, k), angle, m, M)
            worst = max(worst, np.abs(full - formula).max())
            assert np.sum(full < 1e-8) == 20
            edge = np.sort(limits(angle, m, M))
            live = full[20:]
            assert live.min() > edge[0]-1e-7 and live.max() < edge[3]+1e-7
            assert not np.any((live > edge[1]+1e-6) & (live < edge[2]-1e-6))
assert worst < 1e-6   # the square root amplifies rounding near a closed gap

# At the crossing angle the crystal's gap closes
at_cross = np.linalg.eigvalsh(dynamical(crystal(theta_cross)[0]))[20:]
assert abs(at_cross[8] - at_cross[7]) < 1e-6
for angle, sign in ((theta_cross-0.02, 1), (theta_cross+0.02, -1)):
    q = limits(angle)
    assert sign*(q[2] - q[1]) > 0

# Finite-difference Hessian of the true bond-length and bond-angle energy
net, cell = crystal(THETA)
si, ox, _, unit = net
pairs_si = np.array([(p, q) for p in range(16) for q in range(p) if si[p] == si[q]])
pairs_ox = np.array([(p, q) for p in range(16) for q in range(p) if ox[p] == ox[q]])
BEND_SI, BEND_O = 2.0, 0.2


def angle_between(r, length, pairs):
    p, q = pairs.T
    return np.arccos(np.sum(r[p]*r[q], axis=1)/(length[p]*length[q]))


def potential(u, bend_si, bend_o):
    u = u.reshape(-1, 3)
    r = BOND*unit + u[4+ox] - u[si]
    length = np.sqrt(np.sum(r*r, axis=1))
    value = 0.5*ALPHA*np.sum((length-BOND)**2)
    if bend_si or bend_o:
        d_si = angle_between(r, length, pairs_si) - np.arccos(-1/3)
        d_ox = angle_between(r, length, pairs_ox) - THETA
        value += 0.5*BOND**2*(bend_si*np.sum(d_si**2) + bend_o*np.sum(d_ox**2))
    return value


def hessian(bend_si, bend_o, h=1e-3):
    H, step = np.zeros((36, 36)), h*np.eye(36)
    for i in range(36):
        for j in range(i+1):
            t = [s*potential(p*step[i] + s*p*step[j], bend_si, bend_o)
                 for p in (1, -1) for s in (1, -1)]
            H[i, j] = H[j, i] = sum(t)/(4*h*h)
    return H


B0 = stretch_matrix(net).real
hess_error = np.abs(hessian(0, 0) - ALPHA*B0.T @ B0).max()
assert hess_error < 1e-3   # finite step of 0.001 A

# Mode shapes at zero wavevector
lim = limits(THETA)
mass = masses(4)
D0 = dynamical(net).real
val, vec = np.linalg.eigh(D0)
si_share = []
for index, target in enumerate(lim):
    chosen = np.flatnonzero(np.abs(val - target) < 1e-7)
    assert len(chosen) == (1, 1, 5, 5)[index]
    shares = np.sum(vec[:12, chosen]**2, axis=0)
    assert np.ptp(shares) < 1e-7
    si_share.append(shares.mean())
    for mode in chosen:
        disp = (vec[:, mode]/np.sqrt(mass)).reshape(-1, 3)
        for o in range(8):
            p, q = np.flatnonzero(ox == o)
            axis = unit[p] + (1 if index in (0, 2) else -1)*unit[q]
            assert np.linalg.norm(np.cross(disp[4+o], axis)) < 1e-6
extra = 4*ALPHA/(3*M_SI)
assert np.allclose(si_share, [0, 0, extra/lim[2], extra/lim[3]], atol=1e-7)

# Disordered network with odd rings, specified by its bond directions
N = 30
CORNERS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])/np.sqrt(3)


def directions(rotvec):
    R = Rotation.from_rotvec(rotvec.reshape(-1, 3)).as_matrix()
    return np.einsum('nij,kj->nki', R, CORNERS).reshape(-1, 3)


def orient(start, ends, cosines):
    def misfit(v):
        d = directions(v)
        return np.sum(d[ends[:, 0]]*d[ends[:, 1]], axis=1) - cosines
    fit = least_squares(misfit, start, xtol=1e-15, ftol=1e-15, gtol=1e-15,
                        max_nfev=200)
    assert np.abs(misfit(fit.x)).max() < 1e-9
    return fit.x


def pair_up(dots, target):
    """Join tetrahedron corners in pairs whose directions nearly fit the angle."""
    ends = rng.permutation(4*N).reshape(-1, 2)
    count = np.zeros((N, N), int)
    for p, q in ends//4:
        count[p, q] += 1
        count[q, p] += 1

    def change(p, q, amount):
        count[p//4, q//4] += amount
        count[q//4, p//4] += amount

    def cost(p, q, r, s):
        total = (dots[p, q]-target)**2 + (dots[r, s]-target)**2
        for i, j in ((p//4, q//4), (r//4, s//4)):
            total += 10*(i == j or count[i, j] > 0)
        return total + 10*({p//4, q//4} == {r//4, s//4})

    for e, f in rng.integers(0, 2*N, (40000, 2)):
        if e == f:
            continue
        (p, q), (r, s) = ends[e].tolist(), ends[f].tolist()
        change(p, q, -1)
        change(r, s, -1)
        if cost(p, s, r, q) < cost(p, q, r, s):
            q, s = s, q
        elif cost(p, r, q, s) < cost(p, q, r, s):
            q, r = r, q
        ends[e], ends[f] = (p, q), (r, s)
        change(p, q, 1)
        change(r, s, 1)
    assert np.trace(count) == 0 and count.max() == 1
    return ends


start = Rotation.from_quat(rng.normal(size=(N, 4))).as_rotvec().ravel()
first = directions(start)
ends = pair_up(first @ first.T, np.cos(THETA))


def as_bonds(rotvec):
    flat = ends.ravel()
    return (flat//4, np.repeat(np.arange(2*N), 2),
            np.zeros((4*N, 3)), directions(rotvec)[flat])


uniform = orient(start, ends, np.cos(THETA))
glass = as_bonds(uniform)
x_glass = adjacency_x(glass)
assert abs(x_glass[-1]-1) < 1e-10 and x_glass[-2] < 0.999   # connected
assert x_glass[0] > -0.999                                 # odd rings present
glass_modes = np.linalg.eigvalsh(dynamical(glass))
assert np.abs(glass_modes - predicted_spectrum(x_glass, THETA)).max() < 1e-6
assert np.sum(glass_modes < 1e-8) == 5*N
assert glass_modes[7*N] > lim[1] + 1e-4                    # w2 is not reached
assert abs(glass_modes[5*N] - lim[0]) < 1e-6
assert np.sum(np.abs(glass_modes - lim[2]) < 1e-6) == N
assert np.sum(np.abs(glass_modes - lim[3]) < 1e-6) == N + 1

# Neglected effect: spread of bridging angles
offsets = rng.permutation(np.linspace(-15, 15, 2*N))
state = uniform
for part in (0.25, 0.5, 0.75, 1.0):
    state = orient(state, ends, np.cos(THETA + np.radians(part*offsets)))
spread = np.linalg.eigvalsh(dynamical(as_bonds(state)))[5*N:]
widest = limits(THETA + np.radians(15))
assert spread[0] > widest[0]-1e-7 and spread[-1] < widest[3]+1e-7

# Neglected effect: angle bending
D_bend = hessian(BEND_SI, BEND_O)/np.sqrt(np.outer(mass, mass))
bent = np.linalg.eigvalsh(D_bend)
assert np.all(bent > val - 1e-4)
null = vec[:, :20]
lifted = np.linalg.eigvalsh(null.T @ D_bend @ null)[-1]
mode1 = vec[:, np.argmin(np.abs(val-lim[0]))]
bent_w1 = mode1 @ D_bend @ mode1

# Neglected effect: macroscopic field of polar modes
Z_SI, EPS = 3.4, 2.1
charge = np.concatenate([np.full(4, Z_SI), np.full(8, -Z_SI/2)])
coulomb = sc.e/(4*np.pi*sc.epsilon_0)*1e10
polar = []
for q in np.eye(3)[[0, 2]]:
    w = np.kron(charge, q)/np.sqrt(mass)
    field = 4*np.pi*coulomb/(EPS*np.prod(cell))*np.outer(w, w)
    polar.append(np.linalg.eigvalsh(D0 + field)[-1])

# Thermal bond motion and heat capacity of the stretching modes
KT = sc.k*300/sc.e


def oscillator_energy(e, kt):
    return e/2/np.tanh(e/(2*kt)) if kt else e/2


e0 = energy_of(val[20:])
variance = HBAR**2/e0**2*oscillator_energy(e0, KT)
shape = (B0/np.sqrt(mass)) @ vec[:, 20:]
direct = np.mean(np.sum(shape**2*variance, axis=1))
assert np.isclose(direct, np.mean(oscillator_energy(e0, KT))/ALPHA, rtol=1e-9)
grid = (np.arange(4)+0.5)*2*np.pi/4 - np.pi
mesh = np.concatenate([np.linalg.eigvalsh(dynamical(net, np.array([p, q, r])))[20:]
                       for p in grid for q in grid for r in grid])
e_mesh = energy_of(mesh)
rms = [np.sqrt(np.mean(oscillator_energy(e_mesh, t))/ALPHA) for t in (0, KT)]
y = e_mesh/(2*KT)
heat = 4*np.mean((y/np.sinh(y))**2)

# The same limits evaluated wholly in atomic units
hartree = sc.physical_constants['Hartree energy in eV'][0]
bohr = sc.physical_constants['Bohr radius'][0]*1e10
amu = sc.atomic_mass/sc.m_e
alpha_au = ALPHA*bohr**2/hartree
au = hartree*np.sqrt(limits(THETA, M_O*amu, M_SI*amu, alpha_au))
assert np.allclose(au, energy_of(lim), rtol=1e-7)

E = energy_of
print(f"force constant alpha = {ALPHA:.1f} eV/A^2 = {alpha_au:.4f} a.u.")
print(f"Si-O-Si angle = {np.degrees(THETA):.1f} deg, cosine = {np.cos(THETA):.5f}")
print(f"bond length = {BOND:.2f} A")
print(f"masses: O = {M_O:.2f} amu, Si = {M_SI:.2f} amu")
print(f"hbar*sqrt(1 eV/(A^2 amu)) = {HBAR:.6f} eV")
print(f"alpha/m = {ALPHA/M_O:.5f}, 4alpha/(3M) = {extra:.5f} eV/(A^2 amu)")
for i in range(4):
    print(f"w{i+1}: square = {lim[i]:.5f} eV/(A^2 amu), "
          f"energy = {E(lim[i]):.5f} eV = {E(lim[i])*TO_CM:.1f} cm^-1")
print(f"gap between w3 and w2 = {E(lim[1])-E(lim[2]):.5f} eV")
print(f"crossing angle of w2 and w3 = {np.degrees(theta_cross):.2f} deg")
print(f"energy at the crossing = {E(limits(theta_cross)[1]):.5f} eV")
for deg in (130, 160):
    print(f"w1..w4 at {deg} deg (eV):",
          *[f"{v:.5f}" for v in E(limits(np.radians(deg)))])
print(f"Si kinetic share at w3 = {si_share[2]:.4f}, at w4 = {si_share[3]:.4f}")
print(f"largest crystal spectrum error = {worst:.1e} eV/(A^2 amu)")
print(f"largest Hessian error = {hess_error:.1e} eV/A^2")
print(f"disordered network: {N} Si, {2*N} O, zero modes = {np.sum(glass_modes<1e-8)}")
print(f"its smallest x = {x_glass[0]:.4f}, second largest x = {x_glass[-2]:.4f}")
print(f"its lowest upper-band mode = {E(glass_modes[7*N]):.5f} eV")
print("angles spread evenly over +-15 deg, same network:")
print(f"  lower stretching group = {E(spread[0]):.5f} to {E(spread[2*N-1]):.5f} eV")
print(f"  upper stretching group = {E(spread[2*N]):.5f} to {E(spread[-1]):.5f} eV")
print(f"bending constants: O-Si-O = {BEND_SI:.1f}, Si-O-Si = {BEND_O:.1f} eV/A^2")
print("with bending, crystal at zero wavevector:")
print(f"  highest bending energy inside old zero-mode space = {E(lifted):.5f} eV")
print(f"  w1 mode shape, energy from mean square frequency = {E(bent_w1):.5f} eV")
print(f"  top of lower 28 modes = {E(bent[27]):.5f} eV")
print(f"  upper 8 modes = {E(bent[28]):.5f} to {E(bent[-1]):.5f} eV")
print(f"effective charges: Si = {Z_SI:.2f} e, O = {-Z_SI/2:.2f} e; eps = {EPS:.1f}")
print(f"crystal volume per SiO2 = {np.prod(cell)/4:.2f} A^3")
print(f"top mode with polar field: along x = {E(polar[0]):.5f} eV, "
      f"along z = {E(polar[1]):.5f} eV")
print(f"thermal energy kT at 300 K = {KT:.5f} eV")
print(f"rms bond stretch: 0 K = {rms[0]:.5f} A, 300 K = {rms[1]:.5f} A")
print(f"stretching heat capacity at 300 K = {heat:.4f} kB per SiO2 (classical 4)")
print("success")
```

Printed output:

```
force constant alpha = 30.0 eV/A^2 = 0.3087 a.u.
Si-O-Si angle = 145.0 deg, cosine = -0.81915
bond length = 1.61 A
masses: O = 16.00 amu, Si = 28.09 amu
hbar*sqrt(1 eV/(A^2 amu)) = 0.064654 eV
alpha/m = 1.87500, 4alpha/(3M) = 1.42399 eV/(A^2 amu)
w1: square = 0.33909 eV/(A^2 amu), energy = 0.03765 eV = 303.7 cm^-1
w2: square = 3.41091 eV/(A^2 amu), energy = 0.11941 eV = 963.1 cm^-1
w3: square = 1.76308 eV/(A^2 amu), energy = 0.08585 eV = 692.4 cm^-1
w4: square = 4.83490 eV/(A^2 amu), energy = 0.14216 eV = 1146.6 cm^-1
gap between w3 and w2 = 0.03356 eV
crossing angle of w2 and w3 = 112.32 deg
energy at the crossing = 0.10399 eV
w1..w4 at 130 deg (eV): 0.05291 0.11347 0.09355 0.13722
w1..w4 at 160 deg (eV): 0.02174 0.12330 0.08016 0.14545
Si kinetic share at w3 = 0.8077, at w4 = 0.2945
largest crystal spectrum error = 4.4e-15 eV/(A^2 amu)
largest Hessian error = 2.1e-05 eV/A^2
disordered network: 30 Si, 60 O, zero modes = 150
its smallest x = -0.8219, second largest x = 0.8148
its lowest upper-band mode = 0.12302 eV
angles spread evenly over +-15 deg, same network:
  lower stretching group = 0.03646 to 0.09211 eV
  upper stretching group = 0.12235 to 0.14452 eV
bending constants: O-Si-O = 2.0, Si-O-Si = 0.2 eV/A^2
with bending, crystal at zero wavevector:
  highest bending energy inside old zero-mode space = 0.05686 eV
  w1 mode shape, energy from mean square frequency = 0.04182 eV
  top of lower 28 modes = 0.09765 eV
  upper 8 modes = 0.11948 to 0.14511 eV
effective charges: Si = 3.40 e, O = -1.70 e; eps = 2.1
crystal volume per SiO2 = 44.43 A^3
top mode with polar field: along x = 0.15422 eV, along z = 0.15534 eV
thermal energy kT at 300 K = 0.02585 eV
rms bond stretch: 0 K = 0.04195 A, 300 K = 0.04304 A
stretching heat capacity at 300 K = 1.3497 kB per SiO2 (classical 4)
success
```
